\section*{Counting silicon bonds in LiSi and their loss on further lithiation}

\section{Two contacts that differ by two electrons}

Place two SiH$_3$ groups face to face with their silicon atoms 2.35 Å apart. A Hartree--Fock calculation in the def2-SVP basis puts the pair 2.47 eV below the separated groups. Replace each silicon by phosphorus, keeping the distance, so that two PH$_3$ molecules point their lone pairs at each other. The pair now lies 5.18 eV above the separated molecules. Phosphorus has one valence electron more than silicon, so the second contact holds four electrons where the first holds two. Why do two more electrons turn a bond into a repulsion?

The question bears on a silicon electrode because Si$^-$ has the same electron count as P. Lithium brings electrons, and silicon must accommodate them. The phosphorus pair shows the effect of the surplus electrons without the repulsion of two negative ions.

In these calculations the groups are staggered, with tetrahedral angles and bond lengths of 1.48 Å (Si--H) and 1.42 Å (P--H). The separated groups keep these geometries. Electron correlation and the error from the finite basis are not corrected. In the larger def2-TZVP basis the silicon pair lies 2.48 eV below the separated groups and the phosphorus pair 4.88 eV above, so the phosphorus value is uncertain by at least 0.3 eV. The phosphorus value belongs to the restricted solution, in which real orbitals are doubly filled; allowing different orbitals for the two spins lowers the pair by only about 0.01 eV.

\section{The simple case: one contact}

Let one hybrid orbital on each atom point at the other. Measure energy from the hybrid level, and let the coupling be $-V$ with $V>0$ and the overlap be $S$, with $0\le S<1$. The orbital coefficients $(c_1,c_2)$ obey
\begin{equation}
\begin{pmatrix}0&-V\\-V&0\end{pmatrix}
\begin{pmatrix}c_1\\c_2\end{pmatrix}
=E\begin{pmatrix}1&S\\S&1\end{pmatrix}
\begin{pmatrix}c_1\\c_2\end{pmatrix}.
\end{equation}
By symmetry $c_2=\pm c_1$. The first row then reads $\mp V=E(1\pm S)$, so
\begin{equation}
E_+=-\frac{V}{1+S},\qquad E_-=+\frac{V}{1-S}.
\end{equation}
For $S>0$ the antibonding level rises further than the bonding level falls. Two electrons have energy $2E_+<0$ and bind. Four have
\begin{equation}
2E_++2E_-=2V\,\frac{(1+S)-(1-S)}{1-S^2}=\frac{4VS}{1-S^2},
\end{equation}
which is positive for $S>0$. This is the repulsion between two filled orbitals.

I take round parameters, $V=4$ eV and $S=0.5$. The levels are $-4/1.5=-2.667$ eV and $4/0.5=8$ eV. Two electrons give $-5.333$ eV and four give $+10.667$ eV. Both are about twice the Hartree--Fock values, so the model has the right signs but exaggerates the energies.

The limit $S\to0$ is instructive: four electrons then cost nothing. The bond is cancelled, but nothing pushes the atoms apart. Mayer bond orders, computed by Hartree--Fock in the minimal STO-3G basis, are 0.912 for Si--Si and 0.011 for the phosphorus contact. The phosphorus value depends strongly on the basis ($-0.48$ in def2-SVP, $-0.27$ in def2-TZVP, where Si--Si is 0.98), so only the contrast is meaningful: a single bond for silicon, no positive bond order for phosphorus.

\section{From one contact to a network}

Now give each silicon four hybrids, and let an average of $z$ of them be paired with hybrids on neighbours. Let $N$ be the number of valence electrons per Si. In Li$_x$Si, with the lithium 2s electron assigned to silicon-derived states,
\begin{equation}
N=4+x,\qquad 0\le x\le4 .
\end{equation}
Couplings between hybrids on the same atom are left out for the moment.

Each contact belongs to two atoms, so there are $z/2$ contacts per atom. They supply $z/2$ bonding levels, which hold $z$ electrons. The $4-z$ unpaired hybrids hold $2(4-z)$ electrons at zero energy. Together these levels hold
\begin{equation}
z+2(4-z)=8-z
\end{equation}
electrons. Since $N\ge4\ge z$, the bonding levels are full. Any electrons beyond $8-z$ must enter antibonding levels. The energy per Si is therefore
\begin{equation}
\mathcal E(z)=-\frac{zV}{1+S}+
\begin{cases}
0,& z\le8-N,\\[2pt]
(N-8+z)\dfrac{V}{1-S},& z\ge8-N.
\end{cases}
\label{energy}
\end{equation}
Its slope is
\begin{equation}
\frac{d\mathcal E}{dz}=
\begin{cases}
-\dfrac{V}{1+S}<0,& z<8-N,\\[6pt]
-\dfrac{V}{1+S}+\dfrac{V}{1-S}=\dfrac{2VS}{1-S^2}>0,& z>8-N.
\end{cases}
\end{equation}
The energy falls while contacts are missing and rises when there are too many. Its minimum gives the bond count
\begin{equation}
b=8-N=4-x. \label{rule}
\end{equation}
This is the eight-minus-electron-count rule. It can also be read as an octet: each atom has its own $N$ electrons and a share in $b$ electrons from its neighbours, so $N+b=8$.

For LiSi, $N=5$ and $b=3$. Each silicon has three bonds and one lone pair, which accounts for $3+2=5$ electrons. There are $3/2$ bonds per atom, because each is shared. For $z=0,1,2,3,4$, equation (\ref{energy}) gives $0$, $-2.667$, $-5.333$, $-8.000$ and $-2.667$ eV. The fourth contact gains 2.667 eV in bonding levels but forces one electron per atom up to 8 eV.

Two limits fit. At $x=0$ the rule gives four bonds, as in diamond-structure silicon. At $x=4$ it gives isolated Si$^{4-}$ with four lone pairs. Between them, each added electron per Si lowers $b$ by one, which removes half a bond per atom. Two electrons therefore remove one bond.

\section{Can the electrons spread out and spare the bonds?}

In a solid, electrons delocalize. Perhaps a network could keep all its bonds and dilute the damage. A bound on the total bond order answers this.

Use orthogonal hybrids, and let the matrix $B$ have entry 1 between paired hybrids and 0 elsewhere. On each pair its eigenvalues are $+1$ (bonding) and $-1$ (antibonding); on an unpaired hybrid it is 0. Let $P$ be the spin-summed one-electron density matrix of $n$ atoms. Its eigenvalues lie between 0 and 2, and $\operatorname{Tr}P=nN$. A doubly filled bonding orbital has $P_{12}=P_{21}=1$ and contributes 2 to $\operatorname{Tr}(PB)$, one for each atom. The mean valence, the bond order summed over an atom's contacts, is thus $q=\operatorname{Tr}(PB)/n$.

Define the matrix of empty places, $Q=2I-P$. It has no negative eigenvalue, and since there are $4n$ hybrids,
\begin{equation}
\operatorname{Tr}Q=8n-nN .
\end{equation}
The matrix $B+I$ has no negative eigenvalue either, and the trace of a product of two such matrices is not negative. Hence $\operatorname{Tr}[Q(B+I)]\ge0$, or $-\operatorname{Tr}(QB)\le\operatorname{Tr}Q$. Because $\operatorname{Tr}B=0$,
\begin{equation}
q=\frac{\operatorname{Tr}[(2I-Q)B]}{n}=-\frac{\operatorname{Tr}(QB)}{n}
\le\frac{\operatorname{Tr}Q}{n}=8-N.
\end{equation}
The Hamiltonian did not enter. However the electrons spread over the silicon hybrids, the mean valence cannot exceed $4-x$. The proof needs all $nN$ electrons on silicon; charge left on lithium lowers $\operatorname{Tr}P$ and raises the ceiling by the same amount per atom. Further lithiation lowers this ceiling. A network may share the loss over all contacts or concentrate it in a few, but it cannot avoid it.

The bound alone does not say that contacts are cut. That comes from the overlap repulsion, and the next stage shows how much depends on it.

\section{Adding the difference between s and p}

Hybrids on one atom are coupled, because s and p orbitals differ in energy. Let this coupling be $-V_1$. The four hybrids of a free atom then give one s level at $-3V_1$ and three p levels at $+V_1$. I take $V_1=1.75$ eV, a splitting $4V_1=7$ eV, which is roughly that of silicon.

Let $A$ be the matrix of these on-atom couplings and $M=I+SB$ the overlap matrix. The Hamiltonian is
\begin{equation}
H=-VB+\tfrac12(AM+MA).
\end{equation}
The symmetrized product ensures that adding a constant to $A$ shifts all levels by that constant.

The networks come from the diamond connectivity. Keeping four, three, two, one or none of the bond directions gives the full network, sheets, chains, pairs or atoms. Diagonalizing $H$ at 512 wave vectors gives these energies per Si in eV, at fixed $V$, $S$ and $V_1$:
\begin{center}
\begin{tabular}{crrrrr}
$x$ & $z=0$ & $z=1$ & $z=2$ & $z=3$ & $z=4$\\
0 & $-7.00$ & $-8.75$ & $-10.39$ & $-11.26$ & $-12.87$\\
1 & $-5.25$ & $-7.00$ & $-8.64$ & $-10.09$ & $-6.85$\\
2 & $-3.50$ & $-5.25$ & $-6.89$ & $-2.85$ & $1.83$\\
3 & $-1.75$ & $-3.50$ & $1.23$ & $6.25$ & $11.58$\\
4 & $0.00$ & $5.33$ & $10.67$ & $16.00$ & $21.33$
\end{tabular}
\end{center}
A finer mesh changes one entry at the digits shown, from $1.23$ to $1.24$. The lowest entry in each row is at $z=4-x$. For LiSi the three-connected network wins, by 1.45 eV over chains and 3.24 eV over the four-connected network. Without the splitting these margins were 2.67 and 5.33 eV. With $V$ and $S$ fixed, $z=3$ stayed lowest among the five networks at every $V_1$ from 0 to 6 eV, in steps of 0.25 eV.

The smaller margin over chains has a simple main cause. In a chain at $N=5$, each atom has two unpaired hybrids holding three electrons. Their coupling splits them to $-V_1$ and $+V_1$, giving $2(-V_1)+V_1=-V_1=-1.75$ eV. To first order the margin would fall to $2.667-1.75=0.92$ eV. Higher orders restore it to 1.45 eV.

The row $x=2$ answers the question about further lithiation. If the LiSi network kept its three contacts, its energy would be $-2.85$ eV per Si. Cutting it to two contacts gives $-6.89$ eV, which is 4.04 eV lower at the same lithium content.

The last row provides a limit that can be solved by hand. When all levels are full, the energy is $2\operatorname{Tr}(M^{-1}H)$. The on-atom part gives $\operatorname{Tr}[M^{-1}(AM+MA)]=2\operatorname{Tr}A=0$, because $A$ has a zero diagonal. On each of the $nz/2$ pairs, $M^{-1}B$ has eigenvalues $1/(1+S)$ and $-1/(1-S)$. Therefore
\begin{equation}
\frac{2\operatorname{Tr}(M^{-1}H)}{n}
=-zV\left(\frac1{1+S}-\frac1{1-S}\right)=\frac{2VS}{1-S^2}\,z .
\end{equation}
This is $5.333\,z$ eV, whatever the value of $V_1$. At $x=4$ every contact repels.

The opposite limit, $S=0$, shows where the argument fails. At $V_1=0$ and $N=5$, the three- and four-connected networks then have equal energy. Switch on a small $V_1$. In the three-connected network the bonding and lone-pair levels are full, and $A$ has zero trace within each set, so there is no first-order change. In the four-connected network one electron per atom occupies an antibonding set with room for four. There $A$ is traceless but not zero, since it couples bonds that share an atom. It splits the set, the electrons take the lower part, and the energy falls in proportion to $V_1$. The uncut network wins. It also has the larger mean valence: with $S=0$ and $V_1=1.75$ eV the calculation gives 2.87 for $z=4$ and 2.59 for $z=3$, both below the ceiling of 3. In this model, overlap repulsion is therefore needed to cut the LiSi network; loss of bond order is not enough. With the splitting present, a small overlap is not enough either: at $V=4$ eV and $V_1=1.75$ eV the three-connected network beats the four-connected one only for $S$ above about 0.20, and at $S=0.1$ the lowest network at $x=2$ has three contacts, not two.

\section{When must the network fall apart?}

Losing bonds is not the same as falling into pieces. Start with $n$ separate atoms and add $m=nb/2$ bonds. Each bond reduces the number of pieces by at most one, and a bond that closes a ring does not reduce it at all. The number of pieces $c$ satisfies
\begin{equation}
c\ge n-m=n\left(1-\frac b2\right)=n\left(\frac x2-1\right).
\end{equation}
For $x>2$ the mean piece therefore has size
\begin{equation}
\frac nc\le\frac{2}{x-2}.
\end{equation}
Up to $x=2$ the silicon may remain one connected network, for example as long chains at $b=2$. Beyond it, fragmentation is forced. The mean piece has at most 4 atoms at $x=2.5$, 2 at $x=3$ and 1.14 at $x=3.75$.

The condition permits a network at smaller $x$ but does not demand one. A separate Si$_4$ tetrahedron also gives every atom three bonds. The rule fixes an average, and it counts a double bond twice, so the number of neighbours can be smaller than $b$.

\section{The electrode}

The charge stored per gram of silicon is $xF/(3.6\,M_{\mathrm{Si}})$ in mAh/g, with $F$ the Faraday constant in C/mol, $M_{\mathrm{Si}}=28.085$ g/mol, and 3.6 C in 1 mAh. LiSi corresponds to 954 mAh/g, the limit of a connected network at $x=2$ to 1909 mAh/g, and $x=3.75$ to 3579 mAh/g. Under the rule, capacity above about half the value at $x=4$ requires separate silicon pieces.

Crystalline LiSi does have a three-connected silicon network. In real phases the number of neighbours can differ from $b$ when bonding is not made of localized single bonds and lone pairs. Li$_{12}$Si$_7$, at $x=1.71$, contains two five-membered rings for each four-atom star. Its mean number of neighbours is $(10\times2+6)/14=1.86$, against $b=2.29$; delocalized $\pi$ bonding, which adds bond order without adding neighbours, can produce such a difference. It has fragmented before it was forced to. Li$_{15}$Si$_4$ has isolated silicon atoms where the rule gives $b=0.25$: it is a metal with a quarter of an electron per Si missing from full shells. The mean number of neighbours thus lies below $b$ by 0.43 and 0.25 in these two cases.

Lithium need not give up its electron completely. I added to the three-connected network one lithium orbital per Si, at 4 eV and coupled by 1.5 eV to the lone-pair hybrid. About 0.23 electrons then remain on each lithium, yet a gap of about 3.4 eV separates five filled levels per two silicon atoms from the empty ones. Those five levels are three bonds and two lone pairs, the latter partly spread onto lithium. The rule counts filled levels, not the charge on an ion, so 0.77 should not replace 1 in equation (\ref{rule}). If the gap closes, this counting loses its basis. The lithium orbital also gives the uncut network a cheaper place for its surplus electron. Coupled in the same way to one hybrid per Si in the four-connected network, it lowers the margin of $z=3$ over $z=4$ from 3.24 to about 1.3 eV, and for a lithium level at 2 eV coupled by 0.5 eV the uncut network becomes the lowest. The rule therefore needs the lithium level to lie high enough.

The energies deserve less trust than the count. Without the lithium orbital the model gap is about 4.9 eV, far above what is typical of lithium silicides, so its ratio of about 190 to the thermal energy at room temperature says little about the real compound. Electrostatics is also missing. Two bare unit charges 2.35 Å apart repel by 6.13 eV, more than the margins found above; attraction to the lithium ions acts against this repulsion, and the net effect is not calculated here. The table compares silicon networks at equal lithium content and does not give formation energies or electrode voltages.
